# Why carrier recombination drives partial-dislocation glide in 4H-SiC

## A cold crystal and one large kick

Consider a kink on a Shockley partial dislocation in 4H-SiC, in a lattice so cold that it supplies no vibrational energy. To move one step, the kink must cross a barrier $E_b=M\hbar\omega$, measured in quanta of the local vibration that carries it across. An electron is captured at the kink and leaves $p$ quanta in that vibration. The vibration then loses its energy to the lattice: level $j$ decays to $j-1$ at rate $\gamma j$, so it lasts $1/(\gamma j)$ on average.

If $p\ge M$, the time spent at or above the barrier is

$$t_M=\frac1\gamma\sum_{j=M}^{p}\frac1j .$$

During this time the kink can hop, although the crystal is cold. If $p<M$, this one kick does not reach the barrier and the kink stays put. Heat, or occasionally a second kick, must then supply at least the missing $M-p$ quanta.

This is the phonon-kick picture of recombination-enhanced glide, one proposed mechanism for the effect. In it, capture does not leave the barrier permanently lower. It pays part of the barrier once, and only until the vibration has decayed. The activation energy falls, but each attempt now costs a capture event, and the capture rate enters the prefactor.

## The warm crystal

Let $x=e^{-\hbar\omega/kT}$. For a harmonic mode coupled linearly to the lattice, the rates between neighbouring levels are

$$m\to m-1:\ \frac{\gamma m}{1-x},\qquad m-1\to m:\ \frac{\gamma m\,x}{1-x}.$$

Their ratio gives thermal equilibrium, $P_m=(1-x)x^m$. The share of time at or above the barrier is then

$$Q_{\rm dark}=\sum_{m\ge M}(1-x)x^m=x^M=e^{-E_b/kT}.$$

With hop rate $\kappa$ above the barrier, the dark jump rate is $\kappa e^{-E_b/kT}$, the usual Arrhenius law.

**Recombination rate.** The kink captures electrons at rate $a_e$ when empty and holes at rate $a_h$ when it holds an electron. If it is empty for a fraction $\theta$ of the time, steady state requires $\theta a_e=(1-\theta)a_h$, so $\theta=a_h/(a_e+a_h)$ and

$$R=\theta a_e=\frac{a_ea_h}{a_e+a_h}.$$

Both carriers are needed, and the slower capture limits the rate. With $a_e=a_h=a$, $R=a/2$. Making hole capture nine times slower gives $R=a/10$, a reduction to 0.2. The full rate equations at 400 K, with the parameters below, give 0.1997.

**Flux balance.** A fraction $f$ of captures puts $p$ quanta into the reaction mode. Write $r=fR/\gamma$ and take $r$ small enough to neglect a second kick during the decay of the first. For $p<M$ this requires more than $r\ll1$. If two kicks together reach the barrier ($2p\ge M$, as for the electron kick in the example below), overlapping kicks contribute a share of order $r^2$ and a single kick one of order $r\,x^{M-p}$, so $r$ must be small compared with $x^{M-p}$. If $2p<M$, two kicks still need heat, their share is of order $r^2x^{M-2p}$, and the condition is the weaker $r\ll x^p$; in that range the dark term $x^M$ is larger than the single-kick term. In steady state, the net downward flow between levels $m$ and $m-1$ equals the upward flow of kicks that jump across this boundary:

$$\frac{\gamma m}{1-x}\left(P_m-xP_{m-1}\right)=fR\sum_{n=\max(0,m-p)}^{m-1}P_n .$$

To first order in $r$, the right side uses the thermal $P_n$. Its sum, called $s_m$, is

$$s_m=1-x^m\ (m\le p),\qquad s_m=x^{m-p}(1-x^p)\ (m>p).$$

The change $\delta P_m$ therefore obeys $\delta P_m=x\,\delta P_{m-1}+r(1-x)s_m/m$. Repeated substitution gives

$$\delta P_m=x^m\delta P_0+r(1-x)\sum_{j=1}^{m}x^{m-j}\frac{s_j}{j}.$$

Now sum over $m\ge M$. For fixed $j$, the geometric sum $\sum(1-x)x^{m-j}$ runs over $m\ge\max(M,j)$. It equals $x^{M-j}$ for $j\le M$ and 1 for $j>M$. Hence

$$\delta Q=\frac{x^M\delta P_0}{1-x}+r\left[\sum_{j\le M}x^{M-j}\frac{s_j}{j}+\sum_{j>M}\frac{s_j}{j}\right].$$

Total probability stays 1. Setting $M=0$ must give $\delta Q=0$, so $\delta P_0/(1-x)=-rC$ with $C=\sum_{j\ge1}s_j/j$. Inserting $s_j$ and taking out the common factor $x^{M-p}$, for $p\le M$, gives

$$Q=x^M+\frac{fR}{\gamma}\,B\,x^{M-p},$$

$$B=\sum_{j=1}^{p}\frac{x^{p-j}(1-x^j)}{j}+(1-x^p)\left[\sum_{j=p+1}^{M}\frac1j+\sum_{j>M}\frac{x^{j-M}}{j}\right]-x^pC .$$

The last term is the thermal population that the kicks remove. With $E_R=p\hbar\omega$, the jump rate is

$$\kappa Q=\kappa\left[e^{-E_b/kT}+\frac{fR}{\gamma}B\,e^{-(E_b-E_R)/kT}\right].$$

For $x\to0$, $B$ tends to $\sum_{j=p}^{M}1/j$, which does not depend on temperature. While this single-kick term dominates, the slope of an Arrhenius plot is therefore set mainly by the shortfall $E_b-E_R$. At fixed injection this does not hold down to the lowest temperatures: in the example below, overlapping captures eventually take over and the slope tends to zero.

The formula was tested against the stationary rate equations for $(x,M,p)=(0.05,25,23)$, $(0.3,8,5)$, $(0.5,6,3)$ and $(0.1,12,12)$. The largest error of the first-order response was $2\times10^{-5}$ relative to the formula.

## Two captures, and when their energies add

One recombination event consists of an electron capture and a hole capture. The example divides a 3.2 eV gap into 2.3 eV and 0.9 eV. These kicks are normally separated by many vibrational lifetimes, so their energies do not add. Each contributes its own term to $Q$. At 400 K the hole term is $2\times10^{-17}$ of the electron term, mainly because its shortfall is 1.6 eV instead of 0.2 eV.

Occasionally the second capture arrives before the first kick has decayed. After a first kick of $q$ quanta, in a cold mode, level $e$ lasts $1/(\gamma e)$. A second exciting capture occurs there with probability $fa/(\gamma e)$ and lifts the mode by $q'$ quanta to level $e+q'$. The resulting time above the barrier is $\gamma^{-1}\sum_{j=M}^{e+q'}1/j$, taken as zero if $e+q'<M$. Multiplying by the rate $fR$ of first kicks, and adding both orders of capture, gives

$$Q_{\rm pair}=\frac{fR}{\gamma}\frac{fa}{\gamma}\left[D(p_e,p_h)+D(p_h,p_e)\right],\quad D(q,q')=\sum_{e=1}^{q}\frac1e\sum_{j=M}^{e+q'}\frac1j .$$

This term needs no heat and grows as the square of the carrier density. In the example it adds 5.3 % to the single-kick share at 300 K and 0.75 % at 400 K. At 300 K the two would become equal at roughly twenty times the example's density, if both expressions still held. With the pair term included, the formula agrees with the full rate equations to 0.11 % or better at 300, 400 and 500 K.

If the whole gap energy arrived in one kick, it would exceed the barrier, as in the opening case. The calculated activation energy at 400 K is then 0.0015 eV, practically zero.

## What sets the direction

Recombination agitates the kink but does not tell it where to go. Let $w$ be the work gained in one forward step. Above the barrier, take forward and backward hop rates $\kappa e^{w/2kT}$ and $\kappa e^{-w/2kT}$. Their ratio $e^{w/kT}$ is an assumption of local thermal balance for the hop itself. A hop leaves the vibrational level unchanged and every site is equivalent, so $Q$ is unaffected, and the net forward rate is

$$\Gamma=\kappa Q\left(e^{w/2kT}-e^{-w/2kT}\right)=2\kappa Q\sinh\frac{w}{2kT}.$$

A simulated trajectory with $x=0.4$, $M=3$, $p=2$, kick rate $0.1\gamma$, $\kappa=2\gamma$ and $w=1.5kT$ drifted at $0.331\gamma$. The expression, with $Q$ from the rate equations, gives $0.330\gamma$. With $w=0$, the same kink made 100,420 hops with a net displacement of $-396$, compatible with the random spread of about 317.

The work is $w=GA$, where $A$ is the area swept per step and $G$ the net energy gained per unit area of new fault. $G$ includes the cost of the fault itself. If $G$ is negative, the sinh changes sign and the same recombination speeds up shrinkage.

For a line carrying kinks of one sign, spaced $L$ apart, each kink step $a_0$ advances the line by $h a_0/L$ on average, where $h$ is the kink height. The line speed is

$$v=\frac{h}{L}\,a_0\,2\kappa Q\sinh\frac{w}{2kT}.$$

For $w\ll kT$ this contains a factor $w/kT$. Since $v\propto(1/kT)\,e^{-E/kT}$, the slope of $\ln v$ with respect to $1/kT$ is $-(E-kT)$: the activation energy of the line speed is lower than that of the hop rate by $kT$.

## How large the effect is

The example uses $\hbar\omega=0.1$ eV, $M=25$, $p=23$, $\gamma=10^{12}$ s$^{-1}$, $f=0.1$ and $\kappa=\hbar\omega/(2\pi\hbar)=2.42\times10^{13}$ s$^{-1}$. The injected density is $10^{17}$ cm$^{-3}$. A cross section of $10^{-16}$ cm$^2$ and a carrier speed of $10^7$ cm/s give $a=10^8$ s$^{-1}$ and $R=5\times10^7$ s$^{-1}$.

At 400 K, $x=0.05496$ and $B=0.130$, so the single-kick share is

$$\frac{0.1\times5\times10^7}{10^{12}}\times0.130\times(0.05496)^2=1.96\times10^{-9}.$$

The pair term raises this to $1.98\times10^{-9}$, and $\kappa Q=4.79\times10^4$ s$^{-1}$.

A net drive of 5 mJ/m$^2$ over 0.0822 nm$^2$ gives $w=2.56$ meV, or $w/kT=0.074$. The net rate is about $3.6\times10^3$ s$^{-1}$. With $a_0=0.308$ nm, $h=0.267$ nm and $L=5$ nm, the line moves at 59 nm/s, or 0.21 mm/h.

| T (K) | injected (nm/s) | dark (nm/s) |
|---|---|---|
| 300 | 12 | $4\times10^{-32}$ |
| 400 | 59 | $9\times10^{-22}$ |
| 500 | 153 | $1\times10^{-15}$ |

Drive, kink spacing and carrier density are held fixed in this comparison. The activation energy at 400 K is 0.202 eV for the hop rate and 0.168 eV for the line speed; the difference is $kT=0.034$ eV, as derived.

Two simpler pictures give results very different from this model. A barrier permanently lowered to 0.2 eV, with the full attempt rate $\kappa$, would overestimate the jump rate by a factor of $1.5\times10^6$. Ordinary heating would need a lattice at about 1450 K to match the 400 K hop rate in the dark. The thermal and recombination terms become equal near 1950 K, an extrapolation far beyond device use.

## How firm the numbers are

At 400 K and for a fixed release of $p$ quanta, the decay law affects the slope much less than the speed. If the downward decay rate is made the same for all levels, with $\gamma$ unchanged, the 400 K jump rate rises 26-fold, while the activation energy moves to 0.189 eV. The small drop comes from overlapping captures. With equal decay rates, the factors $1/e$ and $1/j$ in $D$ become 1, so each order of capture gives $D=36$ and $Q_{\rm pair}=5\times10^{-11}\times72=3.6\times10^{-9}$. This is about 7 % of the total share, $5.1\times10^{-8}$. It needs no heat, so it lowers the activation energy by about 7 % of 0.2 eV, or 0.014 eV. At 300 K the same pair term is about a third of the total, and equal decay rates lower the activation energy from 0.19 to 0.13 eV.

The slope does depend on the assumption that every exciting capture releases the same $p$ quanta. If the release varies, the largest releases have the smallest shortfall and can dominate the rate, so the activation energy can fall well below the average shortfall. The ladder of 25 equal quanta is also an idealization: a real local vibration becomes anharmonic well before it holds 2.5 eV.

Tunnelling through the barrier top, sized by $1+(\hbar\omega/kT)^2/24$ with the barrier frequency set equal to the mode frequency, gives factors of 1.6 at 300 K and 1.35 at 400 K. This is a leading correction for a continuous thermal population. Here it is used for discrete levels filled by kicks, and where $\hbar\omega/kT$ is not small, so it does not fix even the direction of the correction. Weighting each level $m$ with the parabolic-barrier transmission $1/(1+e^{-2\pi(m-M)})$, which is 1/2 at level $M$, multiplies the rate by about 0.6 at both temperatures. With the barrier top half a quantum lower, the factors are 2.3 and 1.45. A carrier speed growing as $\sqrt T$, at fixed cross section, would add 0.017 eV to the activation energy at 400 K. A thermally activated cross section, common for capture by multiphonon emission, would add its own barrier to the slope; the model leaves this out.

Thermal emission of holes competes with capture at a density of about $2\times10^8$ cm$^{-3}$, far below the injected density. The carriers are also far from degenerate: their density is 0.3 % of the band density of states at 400 K. Both estimates use an effective mass of one electron mass.

The drive is the weakest input. With a fault energy of roughly 15 mJ/m$^2$, a net gain of 5 requires a gross drive of 20 mJ/m$^2$, equivalent to a resolved shear stress of about 110 MPa. Electrons trapped in the fault can lower the energy. At a rough 0.25 eV each, however, $5\times10^{13}$ cm$^{-2}$ would be needed. If their compensating charge lay 1 nm away, the potential drop would be 0.93 V, a field of about 9 MV/cm, roughly three times the breakdown field of 4H-SiC. The mean charging cost per electron is half this drop, 0.47 eV, still more than the assumed gain. Counting trapped electrons therefore does not establish the drive. Close compensation by holes, stress or another contribution must be included.

## Beside real devices

In 4H-SiC bipolar devices, stacking faults bounded by mobile partials expand under forward current and raise the forward voltage. Activation energies of a few tenths of an eV under injection, against roughly 2 eV or more in the dark, are the regime chosen here. The 0.2 eV shortfall is thus an input, not a prediction of the core's electronic structure. The density of $10^{17}$ cm$^{-3}$ represents strong injection, and $f$ is not known independently. A kink every 5 nm describes a line about 3° off its low-energy direction, which is dense for a well-aligned partial. Real straight segments break this assumption: with kinks every 50 nm and all else fixed, the 400 K speed falls tenfold to about 6 nm/s. If new kink pairs must form, their own barrier also enters and the temperature dependence can change.

## What to do about it

- **Remove the sources.** Basal-plane dislocations in the active layer supply the partials. Converting them to threading dislocations before they enter this layer removes the moving object itself.
- **Keep electron-hole pairs away from remaining sources.** A short-lifetime buffer layer, or operation that avoids body-diode conduction, reduces $R$ at the kink. In the example at 400 K, doubling the density raises the hop rate by a factor of 2.016; the excess over 2 comes from overlapping captures. If the drive also grows with density, the speed responds more strongly.
- **Do not rely on cooling.** In the example, going from 400 K to 300 K at fixed density and drive slows the line only about fivefold. A larger shortfall does not guarantee a stronger effect: it makes single kicks over the barrier rarer, so overlapping captures, which need no heat, can take over.
- **Control the density when measuring activation energies.** At fixed current, carrier lifetime and hence density can change with temperature. The measured slope then mixes this change with the barrier shortfall.
- **Check the sign of the drive.** Where the net drive favours a smaller fault, the model predicts that injection accelerates recovery. Faster motion alone does not show that the fault will grow.

The remaining intermediate values are in the numerical output below.

## Numbers as computed

```
formula vs rate equations, worst relative error: 2.0e-05
toy drift, simulated and formula: 0.3311, 0.3296 gamma
toy without drive: net -396 of 100420 hops
barrier, electron release, hole release: 2.5, 2.3, 0.9 eV
vibrational quantum: 0.1 eV; M=25, p=23
decay rate gamma: 1.0e+12 1/s; fraction f: 0.1
hop rate above barrier kappa: 2.418e+13 1/s
injected density: 1.0e+17 cm^-3
cross section: 1.0e-16 cm^2; carrier speed: 1.0e+07 cm/s
capture rate per carrier type: 1.00e+08 1/s
recombination rate R: 5.00e+07 1/s
kink step, height, spacing: 0.308, 0.267, 5.0 nm
fault energy, net drive: 15.0, 5.0 mJ/m^2
area per step: 0.0822 nm^2; work w: 2.564 meV
share from overlapping captures Q_pair: 1.476e-11
300 K: kT=0.02585 eV, x=0.02090, B=0.1269
300 K: Q dark=1.004e-42, Q injected=2.922e-10
300 K: kappa*Q injected=7.066e+03 1/s
300 K: speed injected=1.152e+01 nm/s, dark=3.959e-32 nm/s
300 K: pair / single-kick share=5.326 %, full model minus formula=0.109 %
400 K: kT=0.03447 eV, x=0.05496, B=0.1300
400 K: Q dark=3.172e-32, Q injected=1.979e-09
400 K: kappa*Q injected=4.786e+04 1/s
400 K: speed injected=5.851e+01 nm/s, dark=9.377e-22 nm/s
400 K: pair / single-kick share=0.752 %, full model minus formula=0.041 %
500 K: kT=0.04309 eV, x=0.09818, B=0.1343
500 K: Q dark=6.326e-26, Q injected=6.489e-09
500 K: kappa*Q injected=1.569e+05 1/s
500 K: speed injected=1.534e+02 nm/s, dark=1.496e-15 nm/s
500 K: pair / single-kick share=0.228 %, full model minus formula=0.022 %
speed injected at 400 K: 0.2106 mm/h
apparent energy of hop rate, 400 K: 0.2024 eV
apparent energy of line speed, 400 K: 0.1679 eV
apparent energy if whole gap in one kick: 0.0015 eV
hole-kick / electron-kick contribution, 400 K: 1.96e-17
Q ratio, hole capture nine times slower: 0.1997
Q ratio, doubled carrier density: 2.0157
dark and injected rates equal at: 1952 K (extrapolated)
dark lattice temperature for the 400 K hop rate: 1448 K
static lowered barrier overestimates rate by: 1.53e+06
level-independent decay: rate x 25.68, energy 0.1891 eV
tunnelling factor estimate, 300 K and 400 K: 1.62, 1.35
sqrt(T) carrier speed adds to energy: 0.0172 eV
hole-emission density, 400 K, mass 1: 1.77e+08 cm^-3
density / band density of states, 400 K: 2.59e-03
gross drive needed: 20.0 mJ/m^2 = 112 MPa
fault electrons needed at 0.25 eV each: 4.99e+13 cm^-2
potential drop of that sheet over 1 nm: 0.93 V
```
